\section*{Receding precipitate front feeding a diffused profile}

A germanium layer holds more gallium than its lattice can dissolve. The excess sits in precipitates, and the layer is joined to undoped germanium. During an anneal gallium diffuses into the undoped side, and the precipitates nearest the junction dissolve to replace part of it. The derivation below finds how far the edge of the precipitated region retreats and what profile it feeds. At each stop, write down your prediction before reading on.

\subsection*{1. Premises and conventions}

The junction is the plane $x=0$. The supersaturated material initially fills $x<0$ and the undoped material fills $x>0$. All densities count gallium atoms per unit volume, whether dissolved or precipitated. The premises are:

\begin{enumerate}
\item The problem is one-dimensional and isothermal, and the host lattice does not move or change volume.
\item Dissolved gallium, of concentration $C(x,t)$, has the same constant diffusivity $D$ on both sides. Its flux, counted positive towards $+x$, is $J=-D\,\partial C/\partial x$.
\item Precipitates are immobile. Wherever they are present they exchange atoms with the lattice fast enough to hold $C=C_s$, the solubility.
\item At $t=0$ the total density is $C_T>C_s$ for $x<0$ and zero for $x>0$. The precipitated part for $x<0$ is therefore $C_T-C_s$.
\item For $t>0$ the dissolved concentration is continuous, and it tends to zero as $x\to\infty$.
\end{enumerate}

Both sides are the same host with the same $D$, so $C$ and $J$ are continuous at $x=0$. One diffusion equation thus holds across the junction wherever there are no precipitates.

\subsection*{2. Where can precipitates disappear?}

\textbf{Predict.} Do the precipitates thin out gradually through the whole layer, or do they vanish at a sharp edge?

Inside the precipitated region $C=C_s$ everywhere, so $\partial C/\partial x=0$ and $J=0$. No atoms enter or leave any interior slice, and its total density stays at $C_T$. Its precipitated density therefore stays at $C_T-C_s$ until the edge reaches it. The loss is confined to a sharp edge, whose position we write as
\begin{equation}
x=-s(t),\qquad s(0)=0 .
\label{eq:edge}
\end{equation}
A positive $s$ means that the edge has receded into the layer. To its right there are no precipitates, and
\begin{equation}
\frac{\partial C}{\partial t}=D\,\frac{\partial^2 C}{\partial x^2},\qquad x>-s(t),
\label{eq:diff}
\end{equation}
with the boundary values
\begin{equation}
C(-s,t)=C_s,\qquad C(\infty,t)=0 .
\label{eq:bc}
\end{equation}

\subsection*{3. The balance at the moving edge}

Equations \eqref{eq:diff} and \eqref{eq:bc} do not fix $s(t)$. One more condition is needed, and conservation of gallium supplies it.

\textbf{Predict.} When the edge recedes by $ds$, how many atoms per unit area must diffuse away from it: $C_T\,ds$, $C_s\,ds$ or $(C_T-C_s)\,ds$?

Take fixed planes $a<-s(t)<b$. The gallium between them, per unit area, is
\begin{equation}
N(t)=C_T\,(-s-a)+\int_{-s}^{b}C\,dx .
\label{eq:N}
\end{equation}
The lower limit of the integral moves with velocity $-\dot s$, so Leibniz's rule gives
\begin{equation}
\dot N=-C_T\dot s+C_s\dot s+\int_{-s}^{b}\frac{\partial C}{\partial t}\,dx .
\label{eq:Ndot1}
\end{equation}
By \eqref{eq:diff} the last integral equals
\begin{equation}
D\left.\frac{\partial C}{\partial x}\right|_{b}-D\left.\frac{\partial C}{\partial x}\right|_{-s^+},
\label{eq:int}
\end{equation}
where $-s^+$ denotes the limit taken from the right of the edge. Conservation also requires $\dot N=J(a)-J(b)$. Since $a$ lies in the precipitated region, $J(a)=0$, and so $\dot N=D\,\partial C/\partial x|_b$. Equating the two expressions for $\dot N$ cancels the term at $b$ and leaves
\begin{equation}
(C_T-C_s)\,\dot s=-D\left.\frac{\partial C}{\partial x}\right|_{-s^+}.
\label{eq:stefan}
\end{equation}
The answer is $(C_T-C_s)\,ds$. A slice that has just lost its precipitates still holds $C_s$ in solution, so the precipitated part alone has to be carried off at that moment.

\subsection*{4. The growth law before the profile}

\textbf{Predict.} The premises contain the densities $C_T$ and $C_s$ and the diffusivity $D$, but no length. How must $s$ depend on time?

Replace $x$ by $\lambda x$, $s$ by $\lambda s$ and $t$ by $\lambda^2t$, with any $\lambda>0$. Both sides of \eqref{eq:diff} acquire the factor $\lambda^{-2}$, both sides of \eqref{eq:stefan} acquire $\lambda^{-1}$, and the initial and boundary values are unchanged. This invariance suggests a solution that depends on $x$ and $t$ through one combination:
\begin{equation}
C(x,t)=f(u),\qquad u=\frac{x}{2\sqrt{Dt}} .
\label{eq:sim}
\end{equation}
We adopt this form and verify that it meets every condition. The chain rule gives
\begin{equation}
\frac{\partial C}{\partial t}=-\frac{u}{2t}\,f'(u),\qquad
D\,\frac{\partial^2C}{\partial x^2}=\frac{1}{4t}\,f''(u).
\label{eq:chain}
\end{equation}
Inserting these in \eqref{eq:diff} and multiplying by $4t$ yields
\begin{equation}
f''+2u f'=0 .
\label{eq:ode}
\end{equation}
This is a first-order equation for $f'$, with solution $f'=-B\,e^{-u^2}$ and constant $B$. The concentration falls from $C_s$ at the edge to zero far away, so $B>0$ and $f$ decreases strictly.

The growth law follows at once. The edge condition reads $f\bigl(-s/(2\sqrt{Dt})\bigr)=C_s$ at every $t>0$. A strictly decreasing function takes the value $C_s$ at one argument at most, so that argument is constant in time. Calling it $-p$, we have
\begin{equation}
s(t)=2p\sqrt{Dt},\qquad \dot s=p\sqrt{\frac{D}{t}} .
\label{eq:s}
\end{equation}
The edge follows a square-root law. What remains is the pure number $p$.

\subsection*{5. The diffused profile}

Integrate $f'=-Be^{-u^2}$ from $u$ to infinity, using $f(\infty)=0$. With the definition
\begin{equation}
\operatorname{erfc}u=1-\operatorname{erf}u=\frac{2}{\sqrt\pi}\int_u^\infty e^{-v^2}dv
\label{eq:erfc}
\end{equation}
the result is $f=A\operatorname{erfc}u$, where $A=\sqrt\pi\,B/2$.

\textbf{Predict.} The edge lies at negative $u$. Will the amplitude $A$ be larger or smaller than $C_s$ if $p>0$?

The error function is odd, so $\operatorname{erfc}(-p)=1+\operatorname{erf}p$. The condition $f(-p)=C_s$ then gives
\begin{equation}
A=\frac{C_s}{1+\operatorname{erf}p},\qquad
C(x,t)=\frac{C_s}{1+\operatorname{erf}p}\,\operatorname{erfc}\frac{x}{2\sqrt{Dt}},\quad x\ge -s(t).
\label{eq:profile}
\end{equation}
Since $\operatorname{erfc}0=1$, the amplitude $A$ is the concentration at the original junction. It is constant for all $t>0$, and for $p>0$ it lies below $C_s$.

The initial condition is met as well. For fixed $x>0$, $u\to\infty$ as $t\to0$, so $C\to0$. The profile decreases with $x$, so $C<C_s$ everywhere to the right of the edge, consistent with the absence of precipitates there.

\subsection*{6. The equation for $p$}

One condition is unused: the balance \eqref{eq:stefan}.

\textbf{Predict.} Both sides of \eqref{eq:stefan} depend on time. Will the time cancel?

Differentiating \eqref{eq:profile} and setting $x=-s$, hence $u=-p$, gives the flux leaving the edge:
\begin{equation}
-D\left.\frac{\partial C}{\partial x}\right|_{-s^+}
=D A\,\frac{2}{\sqrt\pi}\,e^{-p^2}\frac{1}{2\sqrt{Dt}}
=A\,e^{-p^2}\sqrt{\frac{D}{\pi t}} .
\label{eq:flux}
\end{equation}
With $\dot s$ from \eqref{eq:s}, the balance becomes
\begin{equation}
(C_T-C_s)\,p\sqrt{\frac{D}{t}}
=\frac{C_s}{1+\operatorname{erf}p}\,e^{-p^2}\sqrt{\frac{D}{\pi t}} .
\label{eq:insert}
\end{equation}
The factor $\sqrt{D/t}$ cancels, which confirms that a constant $p$ satisfies the balance at all times. Rearranging gives
\begin{equation}
\boxed{\;\sqrt\pi\,p\,e^{p^2}\bigl(1+\operatorname{erf}p\bigr)=\frac{C_s}{C_T-C_s}\equiv r\;}
\label{eq:result}
\end{equation}
The diffusivity sets the pace through $\sqrt{Dt}$, while the density ratio $r$ sets $p$.

\subsection*{7. One root, and its sign}

\textbf{Predict.} We named the edge position $-s$ without proving that it recedes. Could \eqref{eq:result} have a negative root, or several roots?

Call the left-hand side $F(p)$. The factor $1+\operatorname{erf}p$ is positive for every real $p$, so $F$ has the sign of $p$. Because $r>0$, no root has $p\le0$: the edge recedes. For $p>0$,
\begin{equation}
F'(p)=\sqrt\pi\,(1+2p^2)\,e^{p^2}(1+\operatorname{erf}p)+2p>0 .
\label{eq:Fp}
\end{equation}
Thus $F$ rises steadily from zero, and it grows without bound. It passes each positive $r$ once, so there is one root. Moreover $e^{p^2}(1+\operatorname{erf}p)>1$ for $p>0$, which gives the bound
\begin{equation}
0<p<\frac{r}{\sqrt\pi} .
\label{eq:bound}
\end{equation}
This interval brackets the root for a numerical search.

Two limits test the formula. If $C_T\to\infty$ at fixed $C_s$, then $r\to0$ and $p\to0$. The edge coefficient vanishes and the junction concentration $A$ tends to $C_s$, as for a source of constant surface concentration. If $C_T\to C_s$ from above, then $r\to\infty$ and $p\to\infty$, so $A\to C_s/2$. This is the junction value for a step of dissolved gallium without precipitates.

\subsection*{8. A global count of the atoms}

The local balance gave $p$. A count over the whole sample must agree with it.

\textbf{Predict.} The strip $-s<x<0$ initially held $C_Ts$ atoms per unit area. Where are they at time $t$?

Nothing crosses the precipitated region, so they all lie in the profile to the right of the edge. An antiderivative of $\operatorname{erfc}u$ is $u\operatorname{erfc}u-e^{-u^2}/\sqrt\pi$, which tends to zero as $u\to\infty$. Therefore
\begin{equation}
\int_{-s}^{\infty}C\,dx
=2\sqrt{Dt}\,A\left[p\,(1+\operatorname{erf}p)+\frac{e^{-p^2}}{\sqrt\pi}\right].
\label{eq:count}
\end{equation}
The first term in the bracket, multiplied by $A$, is $pC_s$. The second, by \eqref{eq:insert}, is $p(C_T-C_s)$. Their sum is $pC_T$, so the integral equals $2p\sqrt{Dt}\,C_T=C_Ts$, as required.

The same antiderivative, taken from $u=0$, gives the dose delivered to the originally undoped side:
\begin{equation}
Q(t)=\int_0^\infty C\,dx=\frac{2}{\sqrt\pi}\,A\sqrt{Dt} .
\label{eq:dose}
\end{equation}

\textbf{Predict.} Did every atom of this dose have to be replaced by a dissolving precipitate?

Multiplying \eqref{eq:insert} by $2t$ and using \eqref{eq:s} and \eqref{eq:dose} gives
\begin{equation}
(C_T-C_s)\,s=Q\,e^{-p^2} .
\label{eq:share}
\end{equation}
The precipitates released fewer atoms than the dose. The difference, $Q(1-e^{-p^2})$, is the fall in the dissolved stock of the strip $-s<x<0$, where the concentration has dropped below $C_s$.

\subsection*{9. A layer of finite thickness}

\textbf{Predict.} Suppose that the supersaturated side is a layer of thickness $L$ whose outer surface passes no gallium. When does the half-space solution first change?

While $s<L$, a precipitated region with $C=C_s$ and $J=0$ separates the edge from the outer surface. The zero-flux condition at $x=-L$ is then already satisfied, and the solution needs no correction. It holds until the edge reaches the surface, at the time found by setting $s=L$ in \eqref{eq:s}:
\begin{equation}
t_L=\frac{L^2}{4p^2D} .
\label{eq:tL}
\end{equation}
The undoped side is still taken to extend to infinity.

\subsection*{10. Numerical illustration}

Consider a model gallium-supersaturated germanium layer at 750 $^\circ$C, with thickness $L=$ 200 nm and a sealed outer surface, on undoped germanium treated as a half-space. The total gallium density is $C_T=$ 10²¹ cm$^{-3}$ and the anneal lasts 3600 s. The solubility $C_s=$ 4 × 10²⁰ cm$^{-3}$ and the diffusivity $D=$ 10⁻¹⁴ cm$^2$/s are assumed parameters, so the results belong to this model.

\textbf{Predict.} Before solving for $p$, use \eqref{eq:bound} to find an upper limit on the recession.

The density ratio is $r=$ 0.667, so $p$ lies below 0.376. The diffusion length $2\sqrt{Dt}$ is 120 nm, and the recession must therefore be less than 45.1 nm. Solving \eqref{eq:result} in this bracket gives $p=$ 0.270, and \eqref{eq:s} gives

\begin{center}
\textbf{edge recession} $s=$ 32.4 nm.
\end{center}

The concentration at the original junction is $A=$ 3.08 × 10²⁰ cm$^{-3}$, and the dose delivered beyond it is $Q=$ 2.09 × 10¹⁵ cm$^{-2}$. By \eqref{eq:share}, the atoms released by precipitates amount to 93.0 percent of that dose. The edge would reach the outer surface at $t_L=$ 1.38 × 10⁵ s, which is later than the end of the anneal, so the condition $s<L$ is met throughout.